# Helices from strips cut obliquely to a film's rolling direction, part 2

A flat film of thickness $t$ has in-plane unit vectors $\mathbf e_1,\mathbf e_2$ and normal $\mathbf e_3=\mathbf e_1\times\mathbf e_2$. Released, it bends toward $+\mathbf e_3$, preferring a cylinder of mid-surface radius $R$ curved along $\mathbf e_1$. We seek the helix formed by a strip of width $w$ cut at angle $\phi$ from $\mathbf e_1$. Distances along and across it are $x,y$, with $\hat{\mathbf x}=c\,\mathbf e_1+s\,\mathbf e_2$, $\hat{\mathbf y}=-s\,\mathbf e_1+c\,\mathbf e_2$, $c=\cos\phi$, $s=\sin\phi$.

The first derivation unrolled the cylinder without stretching. It gave a helix of radius $R$, left-handed for $\phi>0$, with pitch (2); adjacent turns stay clear under (6):

$$P=2\pi R\tan\phi. \tag{2}$$

$$w<2\pi R\sin\phi. \tag{6}$$

The second derivation follows the bent mid-surface $\mathbf X(x,y)$. Subscripts $x,y$ denote derivatives. On the centreline $y=0$, $\mathbf T=\mathbf X_x$, $\mathbf M=\mathbf X_y$, $\mathbf N=\mathbf T\times\mathbf M$; the curvature along the strip is $k=\mathbf X_{xx}\cdot\mathbf N$ and the twist is $q=\mathbf X_{xy}\cdot\mathbf N$. Tangential components of second derivatives follow from differentiating $\mathbf X_x^2$, $\mathbf X_y^2$ and $\mathbf X_x\cdot\mathbf X_y$; without stretching they vanish. For constant $k,q$, with prime $d/dx$,

$$\mathbf T'=k\mathbf N,\qquad \mathbf M'=q\mathbf N,\qquad \mathbf N'=-k\mathbf T-q\mathbf M, \tag{10}$$

and the helix has radius $r$ and signed pitch (negative if left-handed)

$$r=\frac{k}{k^2+q^2},\qquad P_{\rm signed}=\frac{2\pi q}{k^2+q^2}. \tag{11}$$

In the example bilayer, $\mathbf e_1$ lies along [100]. The lower layer (thickness $h_1$), if free, would exceed the upper ($h_2$) by strain $\epsilon_m$ in both in-plane directions. With curvature column $\boldsymbol\beta=(b_{11},b_{22},2b_{12})$, $\boldsymbol\delta=(1,1,0)$ and in-plane stiffness matrix $Q$, the bending energy per area is

$$U=\frac{t^3}{24}(\boldsymbol\beta-k_0\boldsymbol\delta)^TQ(\boldsymbol\beta-k_0\boldsymbol\delta),\qquad k_0=\frac{6\epsilon_mh_1h_2}{t^3}. \tag{7}$$

Let $B=Q_{11}+Q_{12}$ and $D=\tfrac12(Q_{12}+2Q_{66}-Q_{11})$. Without cross curvature, [100] and [010] tie as rolling directions for $D>0$, and

$$R=\frac{Q_{11}}{k_0B}. \tag{9}$$

Example (InGaAs/GaAs): $h_1=h_2=10$ nm, $\epsilon_m=0.70$ %, $\phi=30^\circ$, strip length 50,000 nm; elastic constants $C_{11},C_{12},C_{44}=119,54,59$ GPa; $Q_{11}=94.5$, $B=124.0$, $D=26.5$ GPa; $k_0=5.25\times10^{-4}\ {\rm nm^{-1}}$, $R\approx1452$ nm, $P\approx5266$ nm.

### Inserting the preferred curvature

For a film curved by $1/R$ along $\mathbf e_1$ and not at all along $\mathbf e_2$, the curvature tensor is $\mathbf e_1\mathbf e_1/R$. Its components in the strip directions follow from $\hat{\mathbf x}\cdot\mathbf e_1=c$ and $\hat{\mathbf y}\cdot\mathbf e_1=-s$:

$$k=\frac{c^2}{R},\qquad q=-\frac{sc}{R},\qquad k^2+q^2=\frac{c^2(c^2+s^2)}{R^2}=\frac{c^2}{R^2}.$$

Equation (11) then gives

$$r=\frac{c^2}{R}\frac{R^2}{c^2}=R,\qquad P_{\rm signed}=-2\pi\frac{sc}{R}\frac{R^2}{c^2}=-2\pi R\tan\phi .$$

The radius, the pitch and the left-handed sense agree with the first derivation.

As a test, equations (10) were integrated numerically for $\phi=-50^\circ,10^\circ,30^\circ,45^\circ$ and $75^\circ$. Radius and signed pitch, measured on the resulting curves, agreed with these expressions to within $10^{-5}R$. At $30^\circ$, with the radius of the example, the curve has radius 1452 nm and signed pitch $-5266$ nm.

### What cross curvature does

Now let the film have curvatures $\kappa_1$ and $\kappa_2$ along $\mathbf e_1$ and $\mathbf e_2$. The same projection gives

$$k=\kappa_1c^2+\kappa_2s^2,\qquad q=(\kappa_2-\kappa_1)sc .$$

The sum $k^2+q^2$ is the squared length of the curvature tensor applied to $\hat{\mathbf x}$, namely $\kappa_1^2c^2+\kappa_2^2s^2$. With $\kappa_1=1/R$ and $\kappa_2=\eta/R$, (11) becomes

$$r=R\,\frac{1+\eta\tan^2\phi}{1+\eta^2\tan^2\phi},\qquad |P_{\rm signed}|=2\pi R\tan\phi\,\frac{1-\eta}{1+\eta^2\tan^2\phi}\quad(0\le\eta\le1).$$

To first order in $\eta$, a cross curvature of the same sign lowers the pitch by the fraction $\eta$ and raises the radius by the fraction $\eta\tan^2\phi$, at fixed $\kappa_1$ and $\phi$. At $\eta=1$ there is no twist and the strip closes into a ring.

This case matters because the bilayer's free curvature is equal in both directions. If a strip is so narrow that stretching costs almost nothing, it takes the curvature $k_0$ in both directions. The strip then forms a ring of radius $1/k_0$, whatever its cutting angle. For such a film, (2) fails in the limit of vanishing width.

### The strain caused by double curvature

Let the strip have the same cross-section all along its length, apart from a screw motion. Let $g(y)$ be the stretch factor of a line at $y$, and let $y$ remain true distance across the strip. Then $\mathbf X_x=g\mathbf T$ and $\mathbf X_y=\mathbf M$. With $p(y)=\mathbf X_{yy}\cdot\mathbf N$ the cross curvature, and with $\dot g=dg/dy$, the argument used above gives

$$\mathbf X_{xy}=\dot g\,\mathbf T+q\mathbf N,\qquad \mathbf X_{yy}=p\mathbf N .$$

The required derivatives of the unit vectors are $\mathbf T_y=(q/g)\mathbf N$, $\mathbf N_y=-(q/g)\mathbf T-p\mathbf M$ and $\mathbf N_x=-(k/g)\mathbf T-q\mathbf M$. Now $\partial_y\mathbf X_{xy}$ must equal $\partial_x\mathbf X_{yy}$. Their components along $\mathbf T$ are

$$\ddot g-\frac{q^2}{g}=-\frac{pk}{g}.$$

With $g=1+\epsilon$ and small strain $\epsilon$, the leading order is

$$\ddot\epsilon=-(kp-q^2). \tag{12}$$

The bracket is the product of the principal curvatures. A cylinder has $p=s^2/R$, hence $kp-q^2=0$ and no strain.

The components along $\mathbf N$ give $\dot q=-q\dot g/g$. The same comparison of $\partial_y\mathbf X_{xx}$ with $\partial_x\mathbf X_{xy}$, using $\mathbf X_{xx}=-g\dot g\mathbf M+k\mathbf N$, gives $\dot k=g\dot g\,p+\dot g k/g$. Across the strip $k$ and $q$ change by amounts of the order of strain times curvature. They may therefore be treated as constants at leading order.

If the bracket in (12) has the constant value $K$, integration with zero mean strain gives

$$\epsilon=-K\left(\frac{y^2}{2}-\frac{w^2}{24}\right).$$

The averages of $y^2$ and $y^4$ over the width are $w^2/12$ and $w^4/80$. The mean square strain is thus

$$\overline{\epsilon^2}=\frac{K^2}{4}\left(\frac{w^4}{80}-\frac{w^4}{144}\right)=\frac{K^2w^4}{720}.$$

The fourth power explains the change of behaviour with width: a narrow strip can afford double curvature, and a wide one cannot.

### Finite width and the edges

The sides are free. In-plane balance then leaves, at leading order, a force along the strip only, and the relevant stiffness is the Young modulus $E_s$ in that direction. The cross contraction and shear that accompany this force depend on $y$ alone. In the compatibility condition for small strains they appear only through $x$-derivatives, so they leave (12) unchanged at leading order. The energy per area, averaged over the width, is

$$\overline U=\frac{E_st}{2}\,\overline{\epsilon^2}+\frac{t^3}{24}\,\overline{(\boldsymbol\beta-k_0\boldsymbol\delta)^TQ_s(\boldsymbol\beta-k_0\boldsymbol\delta)}, \tag{13}$$

with $\boldsymbol\beta=(k,p(y),2q)$ and $Q_s$ the stiffness matrix turned to the strip axes. The strain follows from (12) with zero mean and is even in $y$. The state is found by minimizing (13) over $k$, $q$ and the function $p(y)$.

A free edge lets $p$ depart from its cylindrical value over some distance $\ell$. A departure $\delta p$ produces a strain of order $k\,\delta p\,\ell^2$. Balancing its stretching energy, of order $E_stk^2\delta p^2\ell^4$, against a bending energy of order $E_st^3\delta p^2$ gives $\ell\sim\sqrt{t/k}$. At a cutting angle that is not close to $90^\circ$, this is of order $\sqrt{Rt}$. A nearly ideal helix whose turns do not overlap therefore requires

$$\sqrt{Rt}\ll w<2\pi R\sin\phi . \tag{14}$$

The lower condition is necessary but not sufficient. The edge zones favour rolling along the strip, and only the anisotropy $D$ holds the rolling direction near [100]. For $D=0$ the strip rolls along its own length, with zero pitch, however wide it is, and a small $D$ calls for a much wider strip. The upper limit divided by the lower scale is $2\pi\sin\phi\sqrt{R/t}$. At fixed thickness ratio and stiffness, $R/t$ is inversely proportional to the misfit, so a smaller misfit opens a wider window.

In the example $\sqrt{Rt}=170$ nm and the upper limit is 4560 nm. That limit belongs to the ideal helix; with the radius and pitch that (13) gives at finite width, the turns meet at about 4440 nm. Minimizing (13) at the fixed angle $30^\circ$ gives:

| $w$ (nm) | radius (nm) | pitch (nm) | pitch relative to (2) |
|---:|---:|---:|---:|
| 40 | 1905 | 0 | −100 % |
| 1000 | 1634 | 4103 | −22.1 % |
| 3000 | 1496 | 4948 | −6.0 % |
| 12,000 | 1462 | 5191 | −1.4 % |
| 24,000 | 1457 | 5229 | −0.7 % |

The narrowest strip is the ring, with $1/k_0=1905$ nm. It is only twice as wide as the film is thick, at the edge of what plate theory covers, and is included to show the narrow limit of the model. The two widest exceed the overlap limit. They serve as a test of the mathematical limit, since (13) contains no contact between turns. Doubling the width from 12,000 to 24,000 nm halves the error, as expected if edge zones of fixed width occupy a fraction of the strip proportional to $1/w$.

A strip 3000 nm wide lies inside the window, at nearly 18 times $\sqrt{Rt}$. Its pitch is nevertheless 6 % below the ideal value and its radius 3 % above. The helix angle, whose tangent is $P/(2\pi r)$, is $27.8^\circ$ instead of $30^\circ$. The signs of the two shifts are those of a small positive $\eta$, but cross curvature at the centreline is not their cause. At this width double curvature is confined to the edge zones, and at the centre the smaller principal curvature is below $10^{-4}$ of the larger. The interior is still a cylinder, but of radius 1496 nm and with its rolling direction turned by $2.2^\circ$ from [100] toward the strip axis. Equation (2) with this radius and the angle $27.8^\circ$ reproduces the pitch in the table. The turn is resisted only by $D$: with $D$ reduced to one tenth at the same $R$, the pitch is 42 % low at 3000 nm and 6 % low at 24,000 nm.

The edges also lift the tie between [100] and [010]. At this width and angle, a second minimum rolls near [010]. Its helix is right-handed, with a pitch of about 15,300 nm. The energies of the two states, divided by $t^3k_0^2/12$, are 40.66 GPa near [100] and 42.20 GPa near [010]. Multiplying the difference by $t^3k_0^2/12=1.84\times10^{-4}$ nm gives about 0.28 mJ/m² in favour of [100], the direction nearer to the strip axis. This ranks the two minima in the model; it does not show which one a particular etching sequence reaches. Exchanging [100] and [010] leaves the film unchanged, so a strip cut at $60^\circ$ from [100] has the lower energy when it rolls near [010]. In (2) the angle must therefore be measured from the direction along which the strip actually rolls.

### The example beside real films

InGaAs/GaAs bilayers released by etching away a layer beneath them do roll into tubes and coils. Thicknesses of tens of nanometres and radii of micrometres, as used here, are ordinary for this process. The misfit corresponds roughly to one tenth indium on the group-III sites. For a strip that rolls near [100], the largest change of pitch among the departures sized here comes from the finite width: 6 % at 3000 nm. Rolling near [010] instead would matter far more, since it gives the opposite hand and nearly three times the pitch.

Other departures can be sized for the same film:

- A cutting error of $1^\circ$, from $30^\circ$ to $31^\circ$, raises the ideal pitch by 4.1 %.
- A surface stress larger by $f=0.1$ N/m on the upper face than on the lower adds the bending moment $ft/2$. Equating this to $(t^3/12)B\,\Delta k_0$ gives $\Delta k_0=6f/(Bt^2)$, or 2.3 % of $k_0$. The value of $f$ is an assumed size, not a measured one.
- Lowering all elastic constants of the alloy layer by 5 % changes $R$ by 0.02 % in this bilayer of equal thicknesses. The real alloy also has a different ratio $C_{12}/C_{11}$; rough constants interpolated to one tenth InAs lower $R$ by about 0.1 %.
- The uniform mid-surface strain $\epsilon_mh_1/t=0.35$ % lengthens the strip without changing the cutting angle. Its effects on radius, pitch and number of turns are at most of the order of the strain itself, a few tenths of a percent. How they are shared also depends on the change of thickness, which the small-strain theory used here does not follow.

Strip ends, changes of misfit with temperature, plastic flow and the order in which the edges are freed are left out. An etching front can hold a strip in a state that is not its lowest, and no percentage is assigned to that here.

### What each derivation assumes

The first derivation assumes a global shape. The strip is part of a cylinder, and the film reaches that cylinder without stretching. In return it gives the path of every material line at once, and it shows when the turns overlap. It cannot tell whether the strip will choose the cylinder, and it has no place for cross curvature.

The second derivation assumes local data: a curvature $k$ and a twist $q$, both constant along the strip, and a centreline that does not bend within the surface. The last condition holds in the finite-width model because the strain is even in $y$, so that $\dot g=0$ at the centre. No cylinder is needed, and (11) covers the ring, the ideal helix and the states between them. Taken alone, however, (11) describes one line and says nothing about room for the width.

Both assume uniform properties along the strip and no outside forces or contact. They coincide when the curvature along $\mathbf e_2$ vanishes. For a film whose free curvature is itself confined to $\mathbf e_1$, this holds at any width for which plate theory applies, and the lower limit in (14) is not needed. For a film with equal misfit in both directions, suppression of the cross curvature is a result of the width, and the rolling direction is held only by elastic anisotropy. For $D$ comparable to $Q_{11}$, as in the example, (2) is the leading term for $w\gg\sqrt{Rt}$. For weak anisotropy a greater width is needed, and for an elastically isotropic film ($D=0$) the lowest state of (13) has zero pitch at any cutting angle. The values behind the example are listed in the numerical output.

## Computed values

```
C11, C12, C44 (rough): 119, 54, 59 GPa
layer thicknesses: 10, 10 nm; misfit 0.70 %
strip angle phi: 30.0 deg
strip width, length: 3000, 50000 nm
Q11, Q12, Q66: 94.50, 29.50, 59.00 GPa
biaxial modulus B: 123.99 GPa
modulus excess D: 26.50 GPa
free curvature k0: 5.2500e-04 1/nm
free biaxial radius 1/k0: 1904.8 nm
roll radius R, formula: 1451.6 nm
roll radius R, energy minimum: 1451.6 nm
energy gain rolling along <100>: 14.948 mJ/m2
energy gain rolling along <110>: 11.674 mJ/m2
integrated helix radius: 1451.6 nm
integrated signed pitch: -5266.0 nm
pitch 2 pi R tan phi: 5266.0 nm = 5.27 um
strip length per turn: 10532.0 nm
number of turns: 4.75
coil length along axis: 25000 nm
edge length sqrt(R t): 170.4 nm
overlap limit 2 pi R sin phi: 4560.5 nm
finite-width model: width, radius, signed pitch (nm), pitch change
  40, 1904.8, -0.0, -100.0 %
  1000, 1634.2, -4103.0, -22.1 %
  3000, 1495.7, -4947.5, -6.0 %
  12000, 1461.5, -5190.8, -1.4 %
  24000, 1456.5, -5228.7, -0.7 %
helix angle at working width: 27.76 deg
radius change at working width: 3.04 %
scaled energy, roll near [100]: 40.656 GPa
scaled energy, roll near [010]: 42.202 GPa
pitch of the [010] state: 15308.5 nm
uniform mid-surface strain: 0.350 %
R change, alloy layer 5 % softer: 0.016 %
curvature change, 0.1 N/m face stress: 2.30 %
pitch change, 1 deg cutting error: 4.07 %
```
